# Vapour pressure of a liquid precursor from its self-solvation free energy

## 1. The situation and the result

A liquid precursor sits in a heated vessel. A carrier gas passes through it, picks up vapour and takes it to a reactor. The dose depends on the precursor's vapour pressure, which may not have been measured for a new compound. What can be computed is the free energy of bringing one of its molecules from the gas into its own liquid. This appendix turns that free energy into a pressure and a delivery rate.

Let $T$ be the temperature, $\rho_l$ the molar density of the saturated liquid, and $G$ the molar free energy of transfer from ideal gas to liquid **at equal concentrations**. Favourable solvation has $G<0$. The result is

$$P=\rho_l RT\,e^{G/RT}\qquad\text{(ideal vapour).}$$

For a non-ideal vapour the right-hand side is the fugacity $f$, and $P=f/\phi$ with $\phi$ the fugacity coefficient. Translation is treated classically, and the same intact molecules are assumed to make up both phases.

## 2. Chemical potential and insertion

For $N$ molecules in volume $V$, write the partition function as

$$Q_N=\frac{q^N}{N!\,\Lambda^{3N}}\,Z_N .$$

Here $\Lambda$ is the thermal wavelength, $q$ the internal partition function of an isolated molecule (rotation, vibration, conformers), and $Z_N$ the integral of $e^{-U/kT}$ over positions, averaged over the internal states of isolated molecules. $U$ is the interaction energy.

The chemical potential per molecule is the free energy of adding one molecule at fixed $V$ and $T$:

$$\mu=-kT\ln\frac{Q_{N+1}}{Q_N}
=-kT\ln\left[\frac{q}{(N+1)\Lambda^3}\,\frac{Z_{N+1}}{Z_N}\right].$$

In $Z_{N+1}$ the energy is that of $N$ molecules plus the interaction $\Delta U$ of the added one with them. Integrating over the position of the added molecule gives a factor $V$, and what remains is an average over the unperturbed liquid:

$$\frac{Z_{N+1}}{Z_N}=V\left\langle e^{-\Delta U/kT}\right\rangle .$$

For large $N$, $(N+1)/V$ is the number density $N_A\rho$. Per mole,

$$\mu=RT\ln\frac{N_A\rho\Lambda^3}{q}+G,\qquad
e^{-G/RT}=\left\langle e^{-\Delta U/kT}\right\rangle. \tag{1}$$

If quantum vibrations change in the liquid, the first equation in (1) still defines $G$, which then includes that change.

An ideal gas has $\Delta U=0$ and hence no second term. Subtracting its chemical potential at the same $\rho$ cancels $\Lambda$, $q$ and the density and leaves $G$. This is the meaning of "equal concentrations". One may equally picture tagged molecules at 1 mol/L in both phases: the logarithms still cancel.

The density $\rho_l$ counts every molecule, and the average in (1) covers all surroundings found in the liquid, associated ones included. If $G$ was computed for a molecule in only one of these surroundings, it must not be combined with the total density.

## 3. From equilibrium to pressure

The fugacity $f$ is the pressure at which an ideal gas would have the same chemical potential. That gas has density $f/RT$, so (1) gives

$$RT\ln\frac{N_A(f/RT)\Lambda^3}{q}=RT\ln\frac{N_A\rho_l\Lambda^3}{q}+G .$$

The common terms cancel. Dividing by $RT$ and exponentiating,

$$f=\rho_l RT\,e^{G/RT}. \tag{2}$$

No property of the vapour has been used. At equilibrium the vapour has the same chemical potential, hence the same $f$. If it is ideal, $P=f$, which proves the result.

For a real vapour of molar volume $v$, $d\mu=v\,dp$ at constant $T$, and $d\mu=RT\,d\ln f$ by the definition of $f$. Subtracting $RT\,d\ln p$ and integrating from zero pressure, where $f/p\to1$,

$$\ln\phi=\ln\frac fP=\int_0^P\left(\frac{v}{RT}-\frac1p\right)dp .$$

To second virial order $v=RT/p+B$, so $\ln\phi=BP/RT$ and

$$P\simeq f\left(1-\frac{BP}{RT}\right). \tag{3}$$

When attraction between vapour molecules outweighs their repulsion, $B$ is negative and the true pressure exceeds the ideal estimate.

Two limits help in reading (2). If $G=0$, $f$ is the pressure of an ideal gas as dense as the liquid; cohesion lowers it by $e^{G/RT}$. Near the critical point the vapour is dense and has its own interaction term $G_g$. Equilibrium then reads $\rho_g e^{G_g/RT}=\rho_l e^{G/RT}$, and when the densities merge, $G_g=G$, which need not vanish. The ideal-vapour formula fails there, while (2) still gives the fugacity.

## 4. Standard states, temperature and carrier pressure

**Standard state.** Some solvation energies refer to gas at $P_0=1$ atm and solution at $c_0=1$ mol/L. The gas concentration is then $P_0/RT$, and by (1)

$$G_{\rm atm}=G+RT\ln\frac{c_0}{P_0/RT}=G+RT\ln\frac{RTc_0}{P_0}. \tag{4}$$

Subtract the last term before using (2). Inserting $G_{\rm atm}$ as though it were $G$ multiplies the pressure by $RTc_0/P_0$.

**Temperature.** Define, with derivatives along the saturation line,

$$H=G-T\frac{dG}{dT},\qquad \alpha=-\frac{d\ln\rho_l}{dT}.$$

From $\ln P=\ln\rho_l+\ln(RT)+G/RT$,

$$\frac{d\ln P}{dT}=-\alpha+\frac1T+\frac{1}{RT}\frac{dG}{dT}-\frac{G}{RT^2}
=-\alpha+\frac1T-\frac{H}{RT^2}.$$

The Clapeyron equation is $dP/dT=\Delta H_{\rm vap}/[T(v_g-v_l)]$. For an ideal vapour much less dense than the liquid, $v_g-v_l\simeq RT/P$, so $d\ln P/dT=\Delta H_{\rm vap}/RT^2$. Comparison gives

$$\Delta H_{\rm vap}=RT-\alpha RT^2-H. \tag{5}$$

Thus $-H$ is not quite the heat of vaporization: holding the two concentrations equal leaves the terms $RT-\alpha RT^2$.

**Carrier pressure.** An insoluble gas raises the pressure on the liquid by $\Delta P$. With $RT\,d\ln f=v_l\,dp$ and constant $v_l=1/\rho_l$, the fugacity is multiplied by

$$\exp\left(\frac{v_l\,\Delta P}{RT}\right)=\exp\left(\frac{\Delta P}{\rho_l RT}\right). \tag{6}$$

## 5. Worked example: a liquid magnesium metallocene

Consider bis(ethylcyclopentadienyl)magnesium, Mg(C$_7$H$_9$)$_2$, at 330 K. The inputs are rough, round values chosen for a liquid of this kind, neither measured nor computed from electronic structure: $\rho_l=4.5$ mol/L, $G=-8.5$ kcal/mol, $H=-14$ kcal/mol and $\alpha=0.001$ K$^{-1}$. The molar mass, 210.6 g/mol, makes the mass density 0.948 g/cm$^3$.

With $RT=0.6558$ kcal/mol, $G/RT=-12.962$. The prefactor $\rho_lRT$ is $9.261\times10^4$ Torr, so

$$P=(9.261\times10^4\ \text{Torr})(2.3485\times10^{-6})=0.2175\ \text{Torr}=29.0\ \text{Pa}.$$

The extra digits serve to follow the arithmetic; the inputs justify "about 0.2 Torr".

Equation (5) gives

$$\Delta H_{\rm vap}=0.656-0.216+14.00=14.44\ \text{kcal/mol},$$

and the slope is $14.44/(0.6558\times330)=0.0667$ K$^{-1}$: near 330 K, warming by one kelvin raises the pressure by about 7 %.

**Delivery.** If the carrier leaves saturated and both gases are ideal, their molar flows are in the ratio of their partial pressures:

$$F=F_c\,\frac{P}{P_{\rm tot}-P}. \tag{7}$$

For 100 sccm of carrier and 50 Torr total pressure in the vessel, $F=100\times0.2175/49.78=0.437$ sccm. With sccm referred to 273.15 K and 1 atm, this is 4.11 mg/min of precursor. Here $P_{\rm tot}$ is the pressure above the liquid, which need not be the reactor pressure.

## 6. What limits the number

**Error in $G$.** At fixed $T$ and $\rho_l$, $\delta\ln P=\delta G/RT$. An error of 1 kcal/mol changes the pressure by a factor of 4.59. Knowing $P$ to 10 % requires $G$ to about $0.6558\ln1.1=0.06$ kcal/mol. A relative error in $\rho_l$, at fixed $G$, passes to $P$ unamplified. It is different when $G$ is itself computed at the wrong density. At fixed $T$, $RT\,d\ln f=dp/\rho_l$ gives $d\ln f/d\ln\rho_l=K_T/\rho_lRT$, with $K_T$ the isothermal bulk modulus. Here $\rho_lRT=12.3$ MPa, so for $K_T=1$ GPa the factor is about 80, and a simulation held at a density 1 % too high gives an $f$ about 2.2 times too large.

**Wrong standard state.** The shift in (4) is 2.163 kcal/mol at 330 K, and mistaking $G_{\rm atm}$ for $G$ makes the pressure 27 times too large.

**Wrong temperature.** From the definition of $H$, $dG/dT=(G-H)/T=5.5/330=0.0167$ kcal/(mol K). If this slope is constant, $G$ at 298 K is lower by 0.53 kcal/mol. Using that value at 330 K makes the pressure too low by a factor $e^{0.533/0.656}\approx2.3$.

**Vapour non-ideality.** The test fluid of Section 7 has $B=-3.05$ L/mol, hence $-BP/RT=3.2\times10^{-5}$. This is an illustration, not an estimate for the precursor: the fluid's critical temperature, $8a/27Rb\approx1540$ K, is unrealistically high for such a liquid, and the real $B$ may well be several times larger in magnitude. Even a $B$ one hundred times larger would change the pressure by only about 0.3 %. Specific binding between molecules is treated next.

**Dimers.** Let monomers and dimers form an ideal mixture with $P_2=KP_1^2$. If $G$ describes transfer of the monomer, (2) gives $P_1$, and the total is $P_1+KP_1^2$. Dimers reach one tenth of the monomer pressure when $K=0.1/P_1$, which means a dimerization free energy, at 1 atm standard state, of

$$-RT\ln\frac{0.1\ \text{atm}}{P_1}=-3.84\ \text{kcal/mol}.$$

More negative values make dimers more important. At the 10 % point the total pressure rises by 10 %, but the delivered amount of precursor rises by about 20 %, since each dimer carries two molecules.

**Carrier pressure.** Equation (6) raises the fugacity by 0.054 %. Dissolved carrier and carrier–precursor interactions in the gas are left out and have not been sized.

**Cooling.** Evaporation at the calculated rate draws 19.6 mW. If the thermal resistance between heater and liquid surface were 10 K/W, the surface would cool by 0.2 K and the pressure would fall by about 1.3 %. This assumes that the carrier arrives at the vessel temperature. Warming 100 sccm from 298 to 330 K takes a further 49 mW for argon or about 69 mW for nitrogen or hydrogen, more than the evaporation itself; across the same resistance this would lower the pressure by another 3 to 5 %.

**The real source.** Equation (7) assumes that the carrier leaves the vessel saturated. If the outgoing precursor partial pressure is half of $P$, delivery is very nearly halved, because $P\ll P_{\rm tot}$. Purity matters too, since magnesium metallocenes react with water and release their ligand, which is far more volatile than the precursor. As a mild illustration, suppose 1 mol % of an impurity with an assumed pure vapour pressure of 20 Torr forms an ideal solution; the free ligand is more volatile than this, and the same amount of it would contribute more. The assumed impurity contributes 0.2 Torr, about as much as the precursor itself. A vapour-pressure reading taken without carrier gas would then be nearly doubled, with almost no change in the precursor's partial pressure.

## 7. Tests on two model fluids

**Lattice gas.** On a periodic $4\times4$ lattice each cell holds at most one particle, and neighbouring particles attract with energy $5kT$. All configurations were enumerated. Those more than half full form the dense branch, those less than half full the dilute branch; half-full ones are omitted. Coexistence was located by equating the two branches' grand partition sums.

Placing a particle in every cell in turn, with zero weight for filled cells, gave $G=-9.99995\,kT$ in the dense branch. Its density is 0.999953 per cell, so the formula predicts $4.540\times10^{-5}$ $kT$ per cell. This is the activity at coexistence, $e^{-10}$: in the grand ensemble the density times $e^{G/kT}$ equals the activity identically, apart from the omitted half-full states, so the comparison with the pressure measures how far the vapour is from ideal. The dilute branch's pressure is $4.602\times10^{-5}$, larger by a factor 1.01371.

The excess is vapour non-ideality. The lattice second virial coefficient is minus half the sum of $e^{-u/kT}-1$ over pair separations, $u$ being the pair energy. The same cell contributes $-1$ and each of four neighbours $e^5-1$, so $B=\tfrac12-2(e^5-1)$ in cell units. Equation (3), with $P$ replaced by $f$ in the small term, predicts 1.01336. Most of the remaining $3.5\times10^{-4}$ comes from three-particle clusters: there are six shapes per site, each with two bonds, contributing about $6e^{10}f^2=2.7\times10^{-4}$ relative to $f$, with $f$ in $kT$ per cell.

Because this liquid nearly fills the lattice, the case says little about the factor $\rho_l$. The second fluid does test it.

**Van der Waals fluid.** For $n$ moles take the excess Helmholtz energy

$$A_{\rm ex}=-nRT\ln(1-b\rho)-an\rho,\qquad \rho=n/V .$$

Differentiation with respect to $n$ at fixed $V$ gives the transfer free energy, and minus the volume derivative of the total free energy gives the pressure:

$$G=-RT\ln(1-b\rho)+RT\frac{b\rho}{1-b\rho}-2a\rho,\qquad
p=\frac{\rho RT}{1-b\rho}-a\rho^2 .$$

Let $u=1/(1-b\rho_l)$. A liquid at negligible pressure has $a\rho_l=uRT$; also $b\rho_l/(1-b\rho_l)=u-1$. Therefore

$$\frac{G}{RT}=\ln u+(u-1)-2u=\ln u-1-u .$$

The example's $G$ and $\rho_l$ then fix $a=8.930$ Pa m$^6$/mol$^2$ and $b=0.2070$ L/mol. Expanding $p$ at low density gives $B=b-a/RT$, the value used in Section 6.

The vapour pressure was found separately from $p(v)$ by the equal-area condition $\int_{v_l}^{v_g}p\,dv=P(v_g-v_l)$. It is 0.2175 Torr, above the formula by $3.46\times10^{-5}$ in relative terms. Non-ideality accounts for $3.22\times10^{-5}$. The rest, $0.24\times10^{-5}$, equals $P/\rho_lRT$: the parameters were fitted at zero pressure, and the saturated liquid is slightly compressed.

Three further comparisons used the same $a$ and $b$:

- At 700 K, a temperature for testing the fluid and not for using the precursor, the equal-area pressure is 830.95 Torr and (2) gives $f=809.96$ Torr. The integrated $\phi=0.97474$ reconciles them to within one part in $10^6$. The ideal formula alone is 2.5 % low.
- At 330 K, (5) and the direct sum of energy and pressure–volume work both give 10.2602 kcal/mol. This differs from the precursor's 14.44 kcal/mol because the fluid was fitted to $G$ and $\rho_l$, not to $H$. It should not be used for the precursor's temperature dependence.
- At 10 bar, compressing the liquid raises its fugacity by a factor 1.08434, against 1.08436 from (6).

## 8. Procedure for use

1. Obtain $G$ and $\rho_l$ at the vessel temperature, for the same molecular species.
2. Convert $G$ to equal concentrations with (4) if necessary.
3. Evaluate (2), with $\rho_l$ in mol/m$^3$ and $RT$ in J/mol to obtain pascals.
4. Estimate $BP/RT$ and possible dimerization. Keep $P=f$ only if both are small compared with the accuracy required.
5. Carry the uncertainty of $G$ through as a factor $e^{\pm\delta G/RT}$, then apply (7) with the actual saturation of the carrier.

The numerical output below lists the inputs and main results of the example and the tests.

## Table of computed values

```
LATTICE GAS (energies in kT, pressure in kT per cell)
pair attraction                    5.0 kT
log activity at coexistence        -10.00000
dense-branch density               0.999953 per cell
G from insertion                   -9.99995 kT
density*exp(G)                     4.53999e-05 kT/cell
pressure of dilute branch          4.60223e-05 kT/cell
pressure/formula                   1.01371
same ratio from second virial      1.01336
EXAMPLE INPUTS (rough, liquid Mg metallocene)
temperature                        330.0 K
liquid molar density               4.50 mol/L
molar mass Mg(C7H9)2               210.6 g/mol
implied mass density               0.948 g/cm3
self-solvation free energy G       -8.50 kcal/mol
solvation enthalpy H               -14.00 kcal/mol
liquid expansion coefficient       0.0010 1/K
EXAMPLE RESULTS
RT                                 0.6558 kcal/mol
G/RT                               -12.962
rho_l*RT                           9.2610e+04 Torr
exp(G/RT)                          2.3485e-06
vapour pressure                    0.2175 Torr
vapour pressure, converted         29.00 Pa
heat of vaporization               14.44 kcal/mol
d ln P/dT                          6.67 % per K
VAN DER WAALS TEST FLUID
a                                  8.930 Pa m6/mol2
b                                  0.2070 L/mol
equal-area pressure at 330 K       0.2175 Torr
equal-area/formula minus 1         3.456e-05
second virial coefficient B        -3.05 L/mol
-BP/RT                             3.221e-05
hot test temperature               700.0 K
hot equal-area pressure            830.95 Torr
hot rho_l*RT*exp(G/RT)             809.96 Torr
hot fugacity coefficient           0.97474
heat of vap., solvation route      10.2602 kcal/mol
heat of vap., energy + work        10.2602 kcal/mol
fugacity gain at 10 bar, direct    1.08434
fugacity gain at 10 bar, formula   1.08436
SENSITIVITIES, NEGLECTED EFFECTS AND DELIVERY
factor in P per 1 kcal/mol in G    4.59
standard-state shift 1 atm/1 M     2.163 kcal/mol
factor in P if states confused     27.08
carrier gas pressing on liquid     0.054 %
dimer G (1 atm) for 10 % dimers    -3.84 kcal/mol
carrier flow                       100 sccm
total pressure                     50 Torr
precursor flow                     0.437 sccm
precursor delivery                 4.11 mg/min
heat drawn by evaporation          19.6 mW
```
